\section*{Why Platinum in NiSi Delays the Nucleation of NiSi2}

\section{A patch without platinum}

A nickel monosilicide film on silicon can react further,
\begin{equation}
\mathrm{NiSi}+\mathrm{Si}\rightarrow\mathrm{NiSi_2}.
\end{equation}
Suppose that the smallest nucleus able to grow holds about 100 formula units, so that it uses 100 metal sites of the film. Let a fraction $x$ of those sites carry platinum, placed at random, and let the disilicide accept none. The nucleus then needs a patch of film from which platinum is absent.

To find how rare such a patch is, put $m=xN$ platinum atoms on $N$ metal sites. A chosen set of $n$ sites is free of platinum with probability
\begin{equation}
P_n=\frac{\binom{N-n}{m}}{\binom{N}{m}}
=\prod_{j=0}^{n-1}\frac{N-m-j}{N-j}
\longrightarrow(1-x)^n .
\label{patch}
\end{equation}
The factors are the chances of finding nickel on each site in turn, and the limit holds for large $N$ at fixed $n$. For $n=101.6$, the critical size found below, and $x=0.05$, the probability is $0.0054$, about one in 180. Five percent platinum is a small change of composition, but a hundred sites must all avoid it.

If all arrangements have equal energy, the reversible work of clearing the patch is
\begin{equation}
-kT\ln P_n=-n\,kT\ln(1-x).
\label{clear}
\end{equation}
Each disilicide unit therefore costs an extra $-kT\ln(1-x)\approx kTx$. This is the lost driving force. The delay also depends on how the critical size responds to the loss, and on whether the loss survives when platinum interacts with its surroundings or dissolves slightly in the disilicide.

Throughout, $kT$ is an energy. Numbers are in eV, angstrom and kelvin unless stated otherwise.

\section{The same loss as a chemical potential}

Let $D$ be the free energy released per $\mathrm{NiSi_2}$ unit, before the cost of its surfaces is counted:
\begin{equation}
D=\mu_{\rm NiSi}+\mu_{\rm Si}-g_{\rm NiSi_2}.
\end{equation}
Positive $D$ favours the disilicide. Silicon is taken as pure and in excess, so $\mu_{\rm Si}$ is fixed. Without platinum, $D=D_0$.

Now mix $N_h$ units of NiSi with $N_p$ units of PtSi on the metal sites of one monosilicide phase, with $N=N_h+N_p$ and $x=N_p/N$. A mean-field mixing free energy is
\begin{equation}
G_{\rm mix}=kT\left[N_h\ln\frac{N_h}{N}+N_p\ln\frac{N_p}{N}\right]
+W\frac{N_hN_p}{N},
\end{equation}
where negative $W$ means that mixing releases heat. Differentiate with respect to $N_h$ at fixed $N_p$, remembering that $N$ changes too:
\begin{align}
\Delta\mu_{\rm NiSi}
&=kT\left[\ln\frac{N_h}{N}+1-\frac{N_h}{N}-\frac{N_p}{N}\right]
+W\left[\frac{N_p}{N}-\frac{N_hN_p}{N^2}\right]\nonumber\\
&=kT\ln(1-x)+Wx^2 .
\end{align}
The three terms after the logarithm cancel because $N_h+N_p=N$. The last bracket is $x-(1-x)x=x^2$. Hence
\begin{equation}
D(x)=D_0+kT\ln(1-x)+Wx^2 .
\label{force}
\end{equation}
With $W=0$ this is the counting result. Dissolved platinum lowers the chemical potential of the nickel monosilicide, so less free energy is released when that monosilicide is consumed.

The interaction is absent at first order, and this does not depend on the mean-field form. At fixed temperature and pressure the Gibbs--Duhem relation is
\begin{equation}
(1-x)\,d\mu_{\rm NiSi}+x\,d\mu_{\rm PtSi}=0 .
\end{equation}
For a dilute solute whose potential has the regular form $\mu_{\rm PtSi}=c+kT\ln x+bx$, with $c$ and $b$ constants,
\begin{equation}
d\mu_{\rm NiSi}=-\frac{x}{1-x}\left(\frac{kT}{x}+b\right)dx
=-kT\,dx+O(x)\,dx ,
\end{equation}
which integrates to $-kTx+O(x^2)$. The constant $c$, which contains the strength with which an isolated platinum atom is bound, has dropped out. Strong Pt--Si bonding therefore does not by itself set the size of the loss. It matters through the distribution of platinum between the two silicides.

\section{What solubility in the disilicide would change}

Let the nucleus contain a platinum fraction $y$. Define $E$ as the free energy cost of turning one unit of pure PtSi, plus silicon, into a platinum-containing unit of the $\mathrm{NiSi_2}$ structure, apart from mixing entropy. With ideal mixing in both silicides, the free energy released per metal atom is
\begin{equation}
D(y)=(1-y)\left[D_0+kT\ln\frac{1-x}{1-y}\right]
+y\left[-E+kT\ln\frac{x}{y}\right].
\label{ygain}
\end{equation}
The logarithms contain the reactant's mixing terms in the numerators and the product's in the denominators. Mobile platinum lets the nucleus adopt the composition with the largest gain. Differentiating gives
\begin{equation}
\frac{dD}{dy}=-D_0-kT\ln\frac{1-x}{1-y}-E+kT\ln\frac{x}{y},
\end{equation}
because the derivatives of $-\ln(1-y)$ and $-\ln y$ contribute $+kT$ and $-kT$. The second derivative, $-kT/(1-y)-kT/y$, is negative, so the stationary point is a maximum. There the two square brackets in Eq.~\eqref{ygain} are equal. Call their common value $kT\ln S$. Then
\begin{equation}
(1-y)S=(1-x)e^{D_0/kT},\qquad yS=xe^{-E/kT}.
\end{equation}
Adding these equations gives $S$, and $D=kT\ln S$. With
\begin{equation}
K=e^{-(D_0+E)/kT},
\end{equation}
the result is
\begin{equation}
D=D_0+kT\ln[1-(1-K)x],\qquad
y=\frac{Kx}{1-x+Kx}.
\label{partition}
\end{equation}
For small $x$, $K$ is the ratio of the platinum content of the nucleus to that of the film.

The limits identify the cause. If $K=1$, both silicides take up platinum equally well and there is no loss. If $K>1$, platinum would assist nucleation. If $K\ll1$, nearly the full loss $-kT\ln(1-x)$ remains. Making $E$ still larger then changes little, because platinum is already excluded. Conversely, platinum that stayed outside the monosilicide as a separate phase would leave $x=0$ in the NiSi, and this mechanism would vanish. Both halves of the statement are needed: platinum must dissolve in the monosilicide, and it must be less soluble in the disilicide. Near-insolubility there gives nearly the full loss; partial solubility gives a smaller one.

\section{Why a few millielectronvolts matter}

Take the model values $D_0=0.04$ eV (3.9 kJ/mol) and $T=1000$ K, for which $kT=0.0862$ eV. At $x=0.05$,
\begin{equation}
D=0.0400+0.0862\ln(0.95)=0.0356\ \text{eV}.
\end{equation}
The loss is only 0.0044 eV, but it is 11\% of $D_0$. A small driving force is plausible because both sides of the reaction already contain nickel bonded to silicon, and only the difference between two silicides is released.

A nucleus must also pay for its surfaces. For nuclei of fixed proportions, area grows as $n^{2/3}$, so the work of forming $n$ units is
\begin{equation}
G(n)=-nD+An^{2/3}.
\end{equation}
The coefficient $A$ contains the shape and all interfaces created or removed. It is held fixed when platinum is added. Setting the derivative to zero,
\begin{equation}
-D+\frac{2A}{3}n^{-1/3}=0
\quad\Rightarrow\quad
n^*=\left(\frac{2A}{3D}\right)^3 .
\end{equation}
At this size $A=\tfrac32D(n^*)^{1/3}$, so
\begin{equation}
G^*=-n^*D+\frac32n^*D=\frac12n^*D=\frac{4A^3}{27D^2}.
\label{barrier}
\end{equation}
With $A=0.28$ eV, the platinum-free film has $n^*=101.6$ and $G^*=2.03$ eV. At $x=0.05$ the values are $n^*=144$ and
\begin{equation}
G^*=2.033\left(\frac{0.0400}{0.0356}\right)^2\text{eV}\approx2.57\ \text{eV}.
\end{equation}
An 11\% loss of driving force has raised the barrier by 26\%.

The connection with the patch argument follows from $dG^*/dD=-8A^3/(27D^3)=-n^*$. For the ideal solution $dD/dx=-kT/(1-x)$, so
\begin{equation}
\frac{d}{dx}\left(\frac{G^*}{kT}\right)=\frac{n^*(x)}{1-x}.
\end{equation}
The critical size grows with $x$. Replacing it in the integral by its smallest and then its largest value gives
\begin{equation}
-n^*(0)\ln(1-x)<\frac{G^*(x)-G^*(0)}{kT}<-n^*(x)\ln(1-x).
\end{equation}
For 5\% platinum the bounds are 5.2 and 7.4, and the actual rise is 6.2. The lower bound is the opening estimate, in which the nucleus kept its original size. The rest arises because a weaker driving force requires a larger nucleus, which needs a larger platinum-free patch.

A second reaction isolates the role of small $D_0$. Keep the platinum-free barrier at 2.03 eV and the temperature at 1000 K, but let the driving force be 0.5 eV. By Eq.~\eqref{barrier}, the nucleus then has only $2(2.033)/0.5=8.1$ units. The same 5\% platinum raises its barrier by 1.8\% and slows nucleation by a factor of 1.5. The loss per unit is identical, but few units are needed.

\section{From barrier to delay}

Let $c_n$ be the number of clusters of size $n$, and $N_n\propto e^{-G(n)/kT}$ its equilibrium value. If $f_n$ is the attachment rate and $b_{n+1}$ the detachment rate, detailed balance requires $f_nN_n=b_{n+1}N_{n+1}$. The steady flux is therefore
\begin{equation}
J=f_nc_n-b_{n+1}c_{n+1}
=f_nN_n\left(\frac{c_n}{N_n}-\frac{c_{n+1}}{N_{n+1}}\right).
\end{equation}
Divide by $f_nN_n$ and sum over $n$. The bracket telescopes from 1 for the smallest clusters to 0 for very large ones, which gives
\begin{equation}
\frac1J=\sum_n\frac1{f_nN_n}.
\label{sum}
\end{equation}
Take $f_n=\beta n^{2/3}$, with $\beta$ unaffected by platinum. Near the top of the barrier $G''=-(2A/9)(n^*)^{-4/3}$, so the Gaussian approximation to the sum has a width proportional to $|G''|^{-1/2}\propto(n^*)^{2/3}$. This cancels the factor $(n^*)^{-2/3}$ from attachment. In this approximation the delay factor at fixed temperature is
\begin{equation}
\frac{J(0)}{J(x)}=\exp\left[\frac{G^*(x)-G^*(0)}{kT}\right].
\end{equation}
It is about 9 at $x=0.02$, 500 at $x=0.05$ and $8\times10^6$ at $x=0.10$. For 5\% platinum, the full sum in Eq.~\eqref{sum} and the barrier formula both give a logarithm of 6.22. These factors compare steady rates; the transient before the steady state is not included.

In an anneal of fixed duration, the delay appears as a higher reaction temperature. Let $\beta\propto e^{-Q/kT}$, with $Q=2$ eV, and neglect slower changes of the prefactor. Equal rates in the film without platinum at $T_0$ and the film with platinum at $T$ require
\begin{equation}
\frac{G^*(x,T)+Q}{kT}=\frac{G^*(0)+Q}{kT_0}.
\end{equation}
For $T_0=1000$ K the right side is $(2.033+2)/0.0862=46.8$. With $x=0.05$ the solution is $T=1159$ K. There $kT=0.0999$ eV, $D=0.0349$ eV and $G^*=2.674$ eV, so the left side is $4.674/0.0999$, also 46.8. The shift is about 160 K, from 727 to 886~$^\circ$C. Most of this shift comes from the higher barrier already present at 1000 K: with the loss held at its 1000 K value, the equal-rate temperature would be $(2.569+2)/46.8=0.0976$ eV, or about 1133 K. The rest arises because the loss $-kT\ln(1-x)$ itself increases with temperature.

\section{A delay, not a prohibition}

In the ideal model the driving force vanishes at
\begin{equation}
x_c=1-e^{-D_0/kT},
\end{equation}
which is 0.37 at 1000 K. A film with 5\% platinum is far below this limit, so its disilicide is still thermodynamically favoured.

As the disilicide grows, rejected platinum collects in the remaining monosilicide. If a fraction $f$ of the metal sites has been converted, the remainder has platinum fraction $x/(1-f)$. If the disilicide accepts no platinum, and there is enough silicon and time for platinum to spread, conversion continues until this fraction reaches $x_c$:
\begin{equation}
f=1-\frac{x}{x_c}=1-\frac{0.05}{0.371}\approx0.87 .
\end{equation}
This endpoint is less certain than the initial loss, because the interaction in Eq.~\eqref{force} is no longer small at such concentrations. In the mean-field form, $W=-0.1$ and $+0.1$ eV move $x_c$ to 0.30 and 0.57; local ordering of the platinum would alter these values somewhat. At $x=0.05$ the same interactions change $D$ by about 0.00025 eV, 6\% of the loss. Because the nucleus is large, this still moves the delay factor from 500 to about 770 for $W=-0.1$ eV and 330 for $W=+0.1$ eV.

\section{Where the model can fail}

Slight solubility has little effect on the initial delay. For $E=0.3$ eV, $K=0.019$ and the best nucleus contains 0.1\% platinum. Its driving force is 0.0357 eV, almost the value for complete exclusion, and the delay factor falls from 500 to about 440. The final converted fraction rises from 0.87 to about 0.90.

Slow platinum diffusion has more serious consequences. If rejected atoms remain within a region of 1000 metal sites, the barrier rises from 2.57 to 2.63 eV; for 10\,000 sites the change is about 0.005 eV. If the nucleus must instead take the film's average composition, setting $y=x$ in Eq.~\eqref{ygain} removes both logarithms:
\begin{equation}
D=(1-x)D_0-xE=0.038-0.015=0.023\ \text{eV}.
\end{equation}
The barrier becomes 6.15 eV. Rejecting platinum costs free energy, but trapping it at the average composition costs more. This barrier does not give the delay of a whole film with immobile platinum. If the platinum is placed at random, nuclei can still start in platinum-poor patches, and the first nuclei appear much sooner than 6.15 eV would suggest. For a compact nucleus growing through randomly placed platinum, the rate averaged over starting sites corresponds to a barrier of about 3.1 eV. It is carried by a few sites per million, so it describes only the first nuclei.

The surface term is also uncertain. Since $G^*\propto A^3$, an 8\% rise of $A$ would increase the barrier as much as 5\% platinum does through the driving force. A delay alone therefore cannot show which of the two changes caused it. If platinum lowered $A$, the two effects would oppose each other.

For a real NiSi contact, the parameters are rough values for the regime, not measurements. Disilicide formation in films without platinum is commonly seen at roughly 700 to 800~$^\circ$C, and a few percent platinum can raise this by roughly 100 K or more. The model's shift has that scale, but its round parameters were placed in this regime, so the agreement is not independent evidence. The surface cost corresponds to an equivalent sphere of radius 9.9 angstrom (1.0 nm) with surface energy 0.08 J/m$^2$. This is an effective value for a nucleus that also replaces existing interface. With the platinum-free barrier held fixed, changing $D_0$ to 0.03 or 0.06 eV moves the delay factor from 500 to about 7000 or 50, and the equal-rate temperature to 1254 or 1092 K. The higher temperature is close to the melting point of NiSi and slightly above the roughly 1240 K at which NiSi and $\mathrm{NiSi_2}$ begin to melt together, so the solid-film model cannot be relied on there. Changing $Q$ to 1 or 3 eV gives 1227 or 1122 K. A reaction entropy that gives $D_0$ a slope $dD_0/dT=\mp0.05k$ leads to 1201 or 1134 K. The result is very sensitive to this slope: $-0.1k$ gives about 1300 K, above the melting point of NiSi, and with $-0.12k$ or steeper, heating does not restore the rate at all. Strain from the lattice mismatch with silicon is a rough estimate, between about 0.0001 and 0.0016 eV per unit depending on the modulus, orientation and thermal expansion assumed; it is smaller than the platinum loss. The reaction also shrinks the solid by roughly 10\%. The model assumes that atomic motion relaxes this change; unrelaxed, its elastic energy could exceed $D_0$ and remove the driving force altogether. Real films also depart from uniform composition: a region with 10\% platinum instead of 5\% has a model delay factor about $10^4$ times larger, so platinum-poor regions can control where the disilicide first appears. Platinum also segregates to interfaces and grain boundaries and changes the texture of the film, which can alter $A$ and the kinetics. Thin NiSi films often break up into islands before the disilicide nucleates. The model describes neither effect.

More platinum therefore delays nucleation, by an amount that depends strongly on $D_0$ and $A$, under stated conditions: it dissolves in the monosilicide, is largely excluded from the disilicide, can move out of the nucleus, and leaves the surface cost and attachment kinetics nearly unchanged. The numerical output below gives most of the values used here.

\section*{Numbers as computed}
\begin{verbatim}
Model D0 = 0.040 eV per NiSi2 = 3.86 kJ/mol
Model A = 0.28 eV, Q = 2.0 eV, E = 0.3 eV
Reference T0 = 1000 K = 727 C, kT0 = 0.08617 eV
Rough lattice constants NiSi2, Si = 5.41, 5.43 angstrom
Volume per NiSi2 unit = 39.6 angstrom^3
Sphere-equivalent surface energy = 0.00498 eV/angstrom^2 = 0.080 J/m^2
Sphere-equivalent critical radius, no Pt = 9.9 angstrom = 0.99 nm
x=0.00: loss 0.00000 eV, D 0.04000 eV, barrier 2.033 eV, n* 101.6, delay factor 1
x=0.02: loss 0.00174 eV, D 0.03826 eV, barrier 2.222 eV, n* 116.1, delay factor 8.98
x=0.05: loss 0.00442 eV, D 0.03558 eV, barrier 2.569 eV, n* 144.4, delay factor 505
x=0.10: loss 0.00908 eV, D 0.03092 eV, barrier 3.402 eV, n* 220.0, delay factor 7.93e+06
x=0.05: relative loss of D = 11.1 %
x=0.05: barrier ratio = 1.264
x=0.05: rise of barrier/kT = 6.22
x=0.05: lower, upper bounds of rise = 5.21, 7.41
x=0.05: ln delay from cluster sum = 6.22
x=0.05: chance that n*(0) sites are Pt-free = 5.45e-03
Equal-rate temperature, x=0.02: 1049 K, shift 49 K
Equal-rate temperature, x=0.05: 1159 K = 886 C, shift 159 K
Pt fraction where D=0 at T0 = 0.371
Final converted fraction, x=0.05 = 0.865
Control D=0.5 eV, same barrier: barrier ratio 1.0179, n* 8.1, delay factor 1.53
Sizes of neglected effects, x=0.05 (T0 unless stated):
Partition coefficient K = 0.0193, D with it = 0.03567 eV
Pt fraction in best nucleus = 0.00102
Pt trapped in nucleus: D = 0.0230 eV, barrier = 6.15 eV
Mixing W=-0.1 eV: D 0.03533 eV, barrier 2.605 eV, D=0 at x=0.301
Mixing W=+0.1 eV: D 0.03583 eV, barrier 2.533 eV, D=0 at x=0.567
Pt kept within 1000 metal sites: barrier = 2.625 eV
Pt kept within 10000 metal sites: barrier = 2.574 eV
Misfit strain energy (rough modulus 1 eV/angstrom^3) = 0.00054 eV per NiSi2
Rise of A with equal effect on barrier = 8.1 %
D0=0.03 eV, same Pt-free barrier: delay factor 7.02e+03, equal-rate T 1254 K
D0=0.06 eV, same Pt-free barrier: delay factor 49.4, equal-rate T 1092 K
D0 slope -0.05 k per unit: equal-rate T = 1201 K
D0 slope +0.05 k per unit: equal-rate T = 1134 K
Q=1.0 eV: equal-rate T = 1227 K
Q=3.0 eV: equal-rate T = 1122 K
\end{verbatim}
